# Spin zeros of quantum oscillations in a tilted two-dimensional metal: test program

```python
# Result under test: in a two-dimensional metal with g-factor G and cyclotron
# mass MASS (in free-electron masses), the fundamental quantum oscillation
# of the grand potential, and of the magnetization along the field, vanishes
# at tilt angles theta (from the layer normal) that obey
#     cos(theta) = G*MASS/(2n+1),   n integer, right side not above 1.
# S = Zeeman energy / cyclotron energy = G*MASS/(2 cos(theta)).
# B_perp = B cos(theta); FREQ = oscillation frequency in B_perp.
# Energies are in meV, fields in tesla, angles in degrees.
import numpy as np
from scipy import constants as c
from scipy.optimize import brentq
from scipy.special import expit, j0

G, MASS = 2.0, 0.6
FREQ, B_TOTAL, TEMP = 600.0, 30.0, 1.0
MOBILITY = 0.30          # quantum mobility, m^2/(V s)
SPACING, HOPPING = 1.5, 0.05   # layer spacing (nm), interlayer hopping (meV)

MU_B = c.physical_constants["Bohr magneton in eV/T"][0] * 1e3
CYC = c.hbar / (MASS * c.m_e) * 1e3      # cyclotron energy per tesla
KB = c.k / c.e * 1e3
E_F = CYC * FREQ
K_F = np.sqrt(2 * c.e * FREQ / c.hbar) * 1e-9   # 1/nm
DENSITY = 2 * c.e * FREQ / c.h * 1e-4           # 1/cm^2 per layer

LADDER = np.arange(75) + 0.5
FILL = np.linspace(45, 55, 800, endpoint=False)  # FREQ / B_perp
WINDOW = 1 - np.cos(2 * np.pi * (FILL - 45) / 10)


def zero_angle(n, g=G):
    return np.degrees(np.arccos(g * MASS / (2 * n + 1)))


def ratio_s(theta):
    return G * MASS / (2 * np.cos(np.radians(theta)))


def thermal(b_perp, p=1):
    x = 2 * np.pi**2 * p * KB * TEMP / (CYC * b_perp)
    return x / np.sinh(x)


def dingle(b_perp, p=1):
    return np.exp(-np.pi * p / (MOBILITY * b_perp))


def harmonic(signal, p=1):
    return 2 * np.mean(WINDOW * signal * np.exp(2j * np.pi * p * FILL))


def potential_sweep(theta, g):
    """Grand potential from explicit level sums in a sweep of the field."""
    b_perp = FREQ / FILL
    b = b_perp / np.cos(np.radians(theta))
    hw = CYC * b_perp
    total = np.zeros_like(FILL)
    for spin in (1, -1):
        y = E_F - spin * g * MU_B * b / 2
        arg = (y[:, None] - hw[:, None] * LADDER) / (KB * TEMP)
        total += -KB * TEMP * np.logaddexp(0, arg).sum(axis=1) / hw
        total += (y / hw)**2 / 2         # remove the smooth part
    return total


reference = potential_sweep(0.0, 0.0)    # no Zeeman splitting
REF = {p: harmonic(reference, p).real for p in (1, 2)}


def spin_factor(theta, p=1):
    return harmonic(potential_sweep(theta, G), p).real / REF[p]


# Spin factor from level sums against the cosine law, two harmonics
for angle in (0.0, 30.0, 53.0, 60.0, 70.0, 78.0):
    for p in (1, 2):
        law = np.cos(np.pi * p * ratio_s(angle))
        assert abs(spin_factor(angle, p) - law) < 1e-3

# Locate all zeros below 81.5 degrees without the angle formula
grid = np.arange(0.0, 81.6, 0.5)
values = np.array([spin_factor(a) for a in grid])
crossings = np.where(values[:-1] * values[1:] < 0)[0]
found = [brentq(spin_factor, grid[i], grid[i + 1], xtol=1e-8)
         for i in crossings]
assert len(found) == 3
assert np.allclose(found, [zero_angle(n) for n in (1, 2, 3)], atol=2e-3)

theta1 = zero_angle(1)
second_factor = spin_factor(theta1, 2)
assert abs(second_factor + 1) < 1e-3

# Sharpness of the first zero by finite difference, per degree
slope = np.pi * ratio_s(theta1) * np.tan(np.radians(theta1)) * np.pi / 180
slope_num = (spin_factor(theta1 + 0.01) - spin_factor(theta1 - 0.01)) / 0.02
assert abs(abs(slope_num) - slope) < 2e-3 * slope


def fixed_density_amplitude(s, temp=3.0):
    """Fundamental of the chemical potential at fixed electron density."""
    t = (KB * temp / (CYC * FREQ / FILL))[:, None]
    low, high = FILL - 1.0, FILL + 1.0
    for _ in range(45):
        mid = (low + high) / 2
        count = sum(expit((mid[:, None] - sg * s / 2 - LADDER) / t).sum(axis=1)
                    for sg in (1, -1))
        low = np.where(count < 2 * FILL, mid, low)
        high = np.where(count < 2 * FILL, high, mid)
    return abs(harmonic((low + high) / 2 - FILL))


fixed_ref = fixed_density_amplitude(0.0)
fixed_zero = fixed_density_amplitude(ratio_s(theta1)) / fixed_ref
fixed_antinode = fixed_density_amplitude(1.0) / fixed_ref
assert fixed_zero < 1e-3 and fixed_antinode > 0.9

# Thermal factor: vary the chemical potential over one period at fixed field
b1 = B_TOTAL * np.cos(np.radians(theta1))
hw1 = CYC * b1
t1 = KB * TEMP / hw1
xs = 50 + np.arange(400) / 400
osc = -t1 * np.logaddexp(0, (xs[:, None] - LADDER) / t1).sum(axis=1) + xs**2 / 2
for p in (1, 2):
    coefficient = 2 * np.mean(osc * np.cos(2 * np.pi * p * xs))
    expected = (-1)**p * thermal(b1, p) / (2 * np.pi**2 * p**2)
    assert abs(coefficient / expected - 1) < 1e-3


def comb_harmonic(gamma, offset, p=1):
    """Harmonic of a ladder of Lorentzian levels, widths in level spacings."""
    x = np.arange(200) / 200
    levels = np.arange(-4000, 4000) + 0.5 + offset
    dos = (gamma / np.pi / ((x[:, None] - levels)**2 + gamma**2)).sum(axis=1)
    return np.mean(dos * np.exp(2j * np.pi * p * x))


gamma1 = 1 / (2 * MOBILITY * b1)
for p in (1, 2):
    assert abs(abs(comb_harmonic(gamma1, 0, p)) - dingle(b1, p)) < 1e-4

# Unequal spin damping: mobility of each spin proportional to its density
zeeman = G * MU_B * B_TOTAL
polarization = zeeman / (2 * E_F)
half_s = ratio_s(theta1) / 2
up = comb_harmonic(gamma1 / (1 - polarization), half_s)
down = comb_harmonic(gamma1 / (1 + polarization), -half_s)
residue_direct = abs(up + down) / (abs(up) + abs(down))
exponents = [np.pi / (MOBILITY * b1 * (1 + s * polarization)) for s in (1, -1)]
residue = np.tanh(abs(exponents[0] - exponents[1]) / 2)
assert abs(residue_direct - residue) < 2e-4


# Interlayer hopping: orbit areas on a warped cylinder cut by a tilted plane.
# Coherent orbits are assumed. At HOPPING this is only an estimate, since
# hbar/tau (0.64 meV) exceeds the interlayer bandwidth (0.20 meV).
def warp_direct(hop):
    start = (2 * np.pi * np.arange(200) / 200)[:, None]
    phi = 2 * np.pi * np.arange(300) / 300
    reach = K_F * SPACING * np.tan(np.radians(theta1))
    k = np.ones((200, 300))
    for _ in range(25):
        k = np.sqrt(1 + 2 * hop * np.cos(start - reach * k * np.cos(phi)) / E_F)
    area = np.mean(k**2, axis=1)
    return abs(np.mean(np.exp(2j * np.pi * FREQ / b1 * area)))


def warp_formula(hop):
    reach = K_F * SPACING * np.tan(np.radians(theta1))
    return j0(4 * np.pi * hop * j0(reach) / hw1)


for hop in (HOPPING, 0.5):               # the larger value gives a visible effect
    assert abs(warp_direct(hop) - abs(warp_formula(hop))) < 5e-3

second_ratio = (thermal(b1, 2) * dingle(b1, 2)
                / (2 * thermal(b1) * dingle(b1)))

print(f"g-factor: {G:.1f}; cyclotron mass: {MASS:.1f} free-electron masses")
print(f"frequency at normal field: {FREQ:.0f} T; total field: {B_TOTAL:.0f} T")
print(f"temperature: {TEMP:.1f} K; quantum mobility: {MOBILITY*1e4:.0f} cm2/Vs")
print(f"layer spacing: {SPACING:.1f} nm; interlayer hopping: {HOPPING:.2f} meV")
print(f"Fermi energy: {E_F:.1f} meV; Fermi wavenumber: {K_F:.3f} 1/nm")
print(f"electron density per layer: {DENSITY:.3e} 1/cm2")
print(f"Zeeman energy at total field: {zeeman:.3f} meV")
print(f"cos(theta) demanded by n=0: {G*MASS:.2f} (no real angle)")
print(f"S at zero tilt: {ratio_s(0):.2f}; spin factor there: {spin_factor(0):.4f}")
for n in (1, 2, 3, 4):
    a = zero_angle(n)
    bp = B_TOTAL * np.cos(np.radians(a))
    print(f"n={n}: cos(theta)={G*MASS/(2*n+1):.4f}, theta={a:.2f} deg, "
          f"S={ratio_s(a):.2f}")
    print(f"  B_perp={bp:.2f} T, cyclotron energy={CYC*bp:.3f} meV")
    print(f"  thermal factor={thermal(bp):.3f}, "
          f"broadening factor={dingle(bp):.3f}")
for n, a in enumerate(found, 1):
    print(f"zero {n} located from level sums: {a:.3f} deg")
print(f"second-harmonic spin factor at first zero: {second_factor:.4f}")
print(f"second harmonic / unsplit fundamental, magnetization at fixed chemical potential, Lorentzian levels: {second_ratio:.3f}")
print(f"fixed density, fundamental at first zero / no splitting (size set by Fourier window): {fixed_zero:.1e}")
print(f"fixed density, fundamental at S=1 / no splitting: {fixed_antinode:.3f}")
print(f"slope of spin factor at first zero: {slope:.3f} per deg")
print(f"spin factor size 0.5 deg above first zero: "
      f"{abs(spin_factor(theta1 + 0.5)):.3f}")
for rise in (0.01, 0.10):
    moved = zero_angle(1, G * (1 + rise))
    print(f"g raised by {100*rise:.0f}%: first zero at {moved:.2f} deg, "
          f"shift {moved-theta1:.2f} deg")
print(f"spin polarization at total field: {100*polarization:.2f} %")
print(f"residue from unequal spin damping at fixed chemical potential: {100*residue:.2f} % of unsplit size")
print(f"interlayer-hopping factor at first zero, coherent orbits assumed: {warp_formula(HOPPING):.4f}")
print("no test failed")
```

Printed output:

```
g-factor: 2.0; cyclotron mass: 0.6 free-electron masses
frequency at normal field: 600 T; total field: 30 T
temperature: 1.0 K; quantum mobility: 3000 cm2/Vs
layer spacing: 1.5 nm; interlayer hopping: 0.05 meV
Fermi energy: 115.8 meV; Fermi wavenumber: 1.350 1/nm
electron density per layer: 2.902e+13 1/cm2
Zeeman energy at total field: 3.473 meV
cos(theta) demanded by n=0: 1.20 (no real angle)
S at zero tilt: 0.60; spin factor there: -0.3090
n=1: cos(theta)=0.4000, theta=66.42 deg, S=1.50
  B_perp=12.00 T, cyclotron energy=2.315 meV
  thermal factor=0.915, broadening factor=0.418
n=2: cos(theta)=0.2400, theta=76.11 deg, S=2.50
  B_perp=7.20 T, cyclotron energy=1.389 meV
  thermal factor=0.788, broadening factor=0.234
n=3: cos(theta)=0.1714, theta=80.13 deg, S=3.50
  B_perp=5.14 T, cyclotron energy=0.992 meV
  thermal factor=0.638, broadening factor=0.131
n=4: cos(theta)=0.1333, theta=82.34 deg, S=4.50
  B_perp=4.00 T, cyclotron energy=0.772 meV
  thermal factor=0.492, broadening factor=0.073
zero 1 located from level sums: 66.422 deg
zero 2 located from level sums: 76.113 deg
zero 3 located from level sums: 80.129 deg
second-harmonic spin factor at first zero: -1.0000
second harmonic / unsplit fundamental, magnetization at fixed chemical potential, Lorentzian levels: 0.163
fixed density, fundamental at first zero / no splitting (size set by Fourier window): 1.3e-05
fixed density, fundamental at S=1 / no splitting: 1.000
slope of spin factor at first zero: 0.188 per deg
spin factor size 0.5 deg above first zero: 0.096
g raised by 1%: first zero at 66.17 deg, shift -0.25 deg
g raised by 10%: first zero at 63.90 deg, shift -2.53 deg
spin polarization at total field: 1.50 %
residue from unequal spin damping at fixed chemical potential: 1.31 % of unsplit size
interlayer-hopping factor at first zero, coherent orbits assumed: 0.9985
no test failed
```
